# Correction velocities for mixture-averaged diffusion, tested against Stefan-Maxwell fluxes: a numerical check

```python
"""
Result under test: mixture-averaged diffusive mass fluxes do not in general sum
to zero; adding one common velocity to all species restores the zero sum, but
not in general the Stefan-Maxwell fluxes.

Symbols: X mole fractions, Y mass fractions, m molecular masses, D binary
diffusion coefficients (diagonal unused, set to infinity), grad = dX/dz,
V diffusion velocities relative to the mass-average velocity,
j = n m X V diffusive mass fluxes, n number density.
z points from the wafer into the gas. Lengths in cm, masses in g, times in s.
Rule "mass" uses the factor 1-Y, rule "molar" the factor 1-X.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm


def mass_fractions(X, m):
    return X * m / np.dot(X, m)


def friction_matrix(X, D):
    pair = np.outer(X, X) / D
    return pair - np.diag(pair.sum(axis=1))


def stefan_maxwell(X, m, D, grad):
    Y = mass_fractions(X, m)
    L = friction_matrix(X, D)
    weight = np.max(-np.diag(L))
    return np.linalg.solve(-L + weight * np.outer(Y, Y), -grad)


def mixture_averaged(X, m, D, grad, rule):
    Y = mass_fractions(X, m)
    factor = 1 - Y if rule == "mass" else 1 - X
    coefficient = factor / ((1 / D) @ X)
    return -coefficient * grad / X, coefficient


def add_common_velocity(V, Y):
    return V - np.dot(Y, V)


def gradients_from_fluxes(X, D, N, n):
    """Explicit pair sums for given molecular fluxes N in any frame."""
    grad = np.zeros(len(X))
    for i in range(len(X)):
        for k in range(len(X)):
            if k != i:
                grad[i] += (X[i] * N[k] - X[k] * N[i]) / (n * D[i, k])
    return grad


def symmetric_D(size, pairs):
    D = np.full((size, size), np.inf)
    for (i, k), value in pairs.items():
        D[i, k] = D[k, i] = value
    return D


def precursor_error(x, m, D, N, rule):
    """Relative error of the corrected precursor flux, minor fractions x."""
    X = np.array([x, x, 1 - 2 * x])
    grad = gradients_from_fluxes(X, D, N, 1.0)
    reference = stefan_maxwell(X, m, D, grad)
    V, _ = mixture_averaged(X, m, D, grad, rule)
    V = add_common_velocity(V, mass_fractions(X, m))
    return V[0] / reference[0] - 1


# ---------------- inputs of the silicon epitaxy example ----------------
names = ["SiHCl3", "HCl", "H2"]
w_Si, w_H, w_Cl = 28.085, 1.008, 35.45            # atomic weights
weights = np.array([w_Si + w_H + 3 * w_Cl, w_H + w_Cl, 2 * w_H])
gram_per_u = const.atomic_mass * 1e3
m = weights * gram_per_u
m_Si = w_Si * gram_per_u
X = np.array([0.03, 0.03, 0.94])
Y = mass_fractions(X, m)
T, p_torr = 1400.0, 760.0
n = p_torr * const.torr / (const.k * T) * 1e-6
D = symmetric_D(3, {(0, 1): 1.2, (0, 2): 5.5, (1, 2): 9.0})  # rough, cm2/s
growth = 3.0                                      # um/min
rho_Si = 2.33                                     # g/cm3, rough
um_min = 1e-4 / 60                                # cm/s in one um/min
atom_flux = growth * um_min * rho_Si / m_Si
stoichiometry = np.array([-1.0, 3.0, -1.0])
N = atom_flux * stoichiometry
grad = gradients_from_fluxes(X, D, N, n)

# ---------------- Stefan-Maxwell solver ----------------
V_sm = stefan_maxwell(X, m, D, grad)
j_sm = n * m * X * V_sm
j_imposed = m * N - Y * np.sum(m * N)
assert np.allclose(j_sm, j_imposed, rtol=1e-9)

# Relaxation from rest under pair friction; its long-time state is the answer.
system = np.zeros((4, 4))
system[:3, :3] = friction_matrix(X, D) / Y[:, None]
system[:3, 3] = -grad / Y
V_relaxed = expm(system * 5000.0)[:3, 3]
assert np.allclose(V_relaxed, V_sm, rtol=1e-6)

# ---------------- the two rules, raw and corrected ----------------
raw, fixed, coefficient = {}, {}, {}
for rule in ("mass", "molar"):
    V, coefficient[rule] = mixture_averaged(X, m, D, grad, rule)
    raw[rule] = n * m * X * V
    V_fixed = add_common_velocity(V, Y)
    fixed[rule] = n * m * X * V_fixed
    assert abs(raw[rule].sum()) > 1e-2 * np.abs(raw[rule]).sum()
    assert abs(fixed[rule].sum()) < 1e-12 * np.abs(fixed[rule]).sum()
    # smallest mass-weighted change that satisfies the constraint
    root = np.sqrt(Y)
    change = np.linalg.lstsq(root[None, :], np.array([-Y @ V]), rcond=None)[0]
    assert np.allclose(V + change / root, V_fixed, rtol=1e-9)

# ---------------- general mixtures and exact limits ----------------
rng = np.random.default_rng(7)
leaks = []
for _ in range(200):
    Xr = rng.dirichlet(np.ones(5)) * 0.95 + 0.01
    mr = rng.uniform(2, 150, 5)
    Dr = symmetric_D(5, {(i, k): rng.uniform(0.5, 10)
                         for i in range(5) for k in range(i)})
    gr = rng.normal(size=5)
    gr -= gr.mean()
    Vr, _ = mixture_averaged(Xr, mr, Dr, gr, "mass")
    jr = mr * Xr * Vr
    leaks.append(abs(jr.sum()) / np.abs(jr).sum())
median_leak = np.median(leaks)
assert median_leak > 0.01

D_equal = symmetric_D(5, {(i, k): 3.0 for i in range(5) for k in range(i)})
Yr = mass_fractions(Xr, mr)
exact = stefan_maxwell(Xr, mr, D_equal, gr)
equal_molar = add_common_velocity(
    mixture_averaged(Xr, mr, D_equal, gr, "molar")[0], Yr)
equal_mass = add_common_velocity(
    mixture_averaged(Xr, mr, D_equal, gr, "mass")[0], Yr)
assert np.allclose(equal_molar, exact, rtol=1e-8, atol=1e-10)
assert np.max(np.abs(equal_mass - exact)) > 1e-3 * np.max(np.abs(exact))

X2, m2, g2 = np.array([0.3, 0.7]), np.array([135.0, 2.0]), np.array([1., -1.])
D2 = symmetric_D(2, {(0, 1): 5.5})
exact2 = stefan_maxwell(X2, m2, D2, g2)
mass2 = mixture_averaged(X2, m2, D2, g2, "mass")[0]
molar2 = mixture_averaged(X2, m2, D2, g2, "molar")[0]
Y2 = mass_fractions(X2, m2)
assert np.allclose(mass2, exact2, rtol=1e-10)
assert abs(Y2 @ molar2) > 0.1
assert np.allclose(add_common_velocity(molar2, Y2), exact2, rtol=1e-10)

# ---------------- dilution and causes of the errors ----------------
slope = {}
for rule in ("mass", "molar"):
    e5 = precursor_error(1e-5, m, D, stoichiometry, rule)
    e6 = precursor_error(1e-6, m, D, stoichiometry, rule)
    assert 9.5 < e5 / e6 < 10.5
    slope[rule] = e6 / 1e-6
assert abs(slope["mass"]) > 3 * abs(slope["molar"])

D_free = D.copy()
D_free[0, 1] = D_free[1, 0] = 1e12               # no SiHCl3-HCl drag
error = {r: precursor_error(0.03, m, D, stoichiometry, r) for r in slope}
error_free = {r: precursor_error(0.03, m, D_free, stoichiometry, r)
              for r in slope}
assert abs(error["molar"]) < abs(error["mass"])
assert abs(error_free["molar"]) < 0.5 * abs(error["molar"])
assert abs(error_free["mass"]) > 0.3
assert fixed["mass"][2] * j_sm[2] < 0            # hydrogen flux reversed


def implied_growth(j):
    """Growth rates read from the precursor flux and from the HCl flux."""
    from_precursor = -j[0] / (m[0] - Y[0] * m_Si)
    from_HCl = j[1] / (3 * m[1] + Y[1] * m_Si)
    return np.array([from_precursor, from_HCl]) * m_Si / rho_Si / um_min


assert np.allclose(implied_growth(j_sm), growth, rtol=1e-9)

# ---------------- size of neglected effects ----------------
T_slope = 500.0                                  # K/cm, rough
thermal_factor = 1.0                             # assumed order of magnitude
V_thermal = thermal_factor * D[0, 2] * T_slope / T
layer = 1.0                                      # cm, rough
T_outer = T - T_slope * layer
D_ratio = (T / T_outer) ** 1.7                   # rough exponent
speed_H2 = np.sqrt(8 * const.k * T / (np.pi * m[2] * 1e-3)) * 100
free_path = 3 * D[0, 2] / speed_H2
m_SiCl2 = np.array([w_Si + 2 * w_Cl, weights[1], weights[2]])
N_SiCl2 = np.array([-1.0, 2.0, -1.0])
assert np.isclose(-m_SiCl2 @ N_SiCl2, w_Si)

# ---------------- printed numbers ----------------
print(f"T = {T:.0f} K, pressure = {p_torr:.0f} Torr, n = {n:.3e} cm^-3")
print(f"imposed growth = {growth:.2f} um/min, Si density = {rho_Si} g/cm3")
print(f"Si atom flux = {atom_flux:.3e} cm^-2 s^-1")
print(f"D SiHCl3-HCl, SiHCl3-H2, HCl-H2 = "
      f"{D[0,1]:.1f}, {D[0,2]:.1f}, {D[1,2]:.1f} cm2/s")
print("species: weight (u), X, Y, dX/dz (1/cm)")
for i, name in enumerate(names):
    print(f"  {name:7s}{weights[i]:9.3f}{X[i]:7.3f}{Y[i]:8.4f}{grad[i]:11.6f}")
cross = (X[0] * N[1] - X[1] * N[0]) / (n * D[0, 1]) / grad[0]
print(f"share of SiHCl3 gradient due to HCl drag = {100*cross:.1f} %")
print("averaged coefficients (cm2/s): SiHCl3, HCl, H2")
for rule in ("mass", "molar"):
    print(f"  {rule:6s}" + "".join(f"{c:10.3f}" for c in coefficient[rule]))
print("mass fluxes (ug cm^-2 s^-1): SiHCl3, HCl, H2, sum")


def show(label, j):
    values = np.append(j, j.sum()) * 1e6
    values[np.abs(values) < 1e-9] = 0.0
    print(f"  {label:18s}" + "".join(f"{v:9.3f}" for v in values))


show("Stefan-Maxwell", j_sm)
for rule in ("mass", "molar"):
    show(rule + " raw", raw[rule])
    show(rule + " corrected", fixed[rule])
print("common velocity V_c and SiHCl3 velocity (cm/s)")
for rule in ("mass", "molar"):
    V_c = -raw[rule].sum() / (n * np.dot(m, X))
    print(f"  {rule:6s} V_c = {V_c:.4f}")
print(f"  Stefan-Maxwell V(SiHCl3) = {V_sm[0]:.4f}")
deposit = atom_flux * m_Si
print(f"deposited Si mass flux = {deposit*1e6:.3f} ug cm^-2 s^-1")
print(f"mass-rule leak / deposited Si = "
      f"{100*abs(raw['mass'].sum())/deposit:.1f} %")
print("SiHCl3 flux error (%): raw, corrected")
for rule in ("mass", "molar"):
    print(f"  {rule:6s}{100*(raw[rule][0]/j_sm[0]-1):9.1f}"
          f"{100*(fixed[rule][0]/j_sm[0]-1):9.1f}")
print("implied growth (um/min): from SiHCl3, from HCl")
for rule in ("mass", "molar"):
    g = implied_growth(fixed[rule])
    print(f"  {rule:6s}{g[0]:9.3f}{g[1]:9.3f}")
print("corrected SiHCl3 error (%) on dilution: X, mass, molar")
for x in (0.03, 0.003, 0.0003):
    print(f"  {x:7.4f}"
          f"{100*precursor_error(x, m, D, stoichiometry, 'mass'):9.2f}"
          f"{100*precursor_error(x, m, D, stoichiometry, 'molar'):9.2f}")
print(f"dilute error / X: mass {slope['mass']:.1f}, "
      f"molar {slope['molar']:.1f}")
print(f"error without SiHCl3-HCl drag: mass {100*error_free['mass']:.1f} %, "
      f"molar {100*error_free['molar']:.1f} %")
print(f"median relative leak, 200 random 5-species gases = "
      f"{100*median_leak:.1f} %")
print(f"neglected: assumed thermal factor {thermal_factor:.1f}, "
      f"dT/dz {T_slope:.0f} K/cm")
print(f"  thermal diffusion speed relative to hydrogen = {V_thermal:.2f} cm/s, "
      f"ratio to V(SiHCl3) relative to mass average = {V_thermal/abs(V_sm[0]):.2f}")
print(f"  D ratio, {T:.0f} K to {T_outer:.0f} K = {D_ratio:.2f}")
print(f"  rough free-path scale from D and hydrogen speed = {free_path*1e7:.0f} nm, layer = {layer:.0f} cm")
print(f"  error if precursor is SiCl2: "
      f"mass {100*precursor_error(0.03, m_SiCl2, D, N_SiCl2, 'mass'):.1f} %, "
      f"molar {100*precursor_error(0.03, m_SiCl2, D, N_SiCl2, 'molar'):.1f} %")
print("all tests passed")
```

Printed output:

```
T = 1400 K, pressure = 760 Torr, n = 5.242e+18 cm^-3
imposed growth = 3.00 um/min, Si density = 2.33 g/cm3
Si atom flux = 2.498e+17 cm^-2 s^-1
D SiHCl3-HCl, SiHCl3-H2, HCl-H2 = 1.2, 5.5, 9.0 cm2/s
species: weight (u), X, Y, dX/dz (1/cm)
  SiHCl3   135.443  0.030  0.5762   0.012650
  HCl       36.458  0.030  0.1551  -0.019856
  H2         2.016  0.940  0.2687   0.007206
share of SiHCl3 gradient due to HCl drag = 37.7 %
averaged coefficients (cm2/s): SiHCl3, HCl, H2
  mass       2.163     6.527    83.214
  molar      4.951     7.494     6.828
mass fluxes (ug cm^-2 s^-1): SiHCl3, HCl, H2, sum
  Stefan-Maxwell      -49.471   47.177    2.294    0.000
  mass raw            -32.264   41.130  -10.523   -1.657
  mass corrected      -31.309   41.387  -10.077    0.000
  molar raw           -73.844   47.220   -0.863  -27.488
  molar corrected     -58.006   51.483    6.523    0.000
common velocity V_c and SiHCl3 velocity (cm/s)
  mass   V_c = 0.0270
  molar  V_c = 0.4478
  Stefan-Maxwell V(SiHCl3) = -1.3987
deposited Si mass flux = 11.650 ug cm^-2 s^-1
mass-rule leak / deposited Si = 14.2 %
SiHCl3 flux error (%): raw, corrected
  mass      -34.8    -36.7
  molar      49.3     17.3
implied growth (um/min): from SiHCl3, from HCl
  mass      1.899    2.632
  molar     3.518    3.274
corrected SiHCl3 error (%) on dilution: X, mass, molar
   0.0300   -36.71    17.25
   0.0030   -20.22     3.09
   0.0003    -2.81     0.35
dilute error / X: mass -97.5, molar 11.7
error without SiHCl3-HCl drag: mass -47.4 %, molar -4.0 %
median relative leak, 200 random 5-species gases = 22.4 %
neglected: assumed thermal factor 1.0, dT/dz 500 K/cm
  thermal diffusion speed relative to hydrogen = 1.96 cm/s, ratio to V(SiHCl3) relative to mass average = 1.40
  D ratio, 1400 K to 900 K = 2.12
  rough free-path scale from D and hydrogen speed = 430 nm, layer = 1 cm
  error if precursor is SiCl2: mass -29.6 %, molar 15.2 %
all tests passed
```
